# Thermal runaway threshold of a strongly pumped phosphor

## Question

A thin phosphor sheet embedded in silicone absorbs a constant optical power $P$. Its quantum yield falls on heating by Mott–Seitz quenching.

(a) Set up the heat balance and find when a steady state is unstable.
(b) Find the largest slope of the quantum yield and the least power at which instability is possible.
(c) For a fixed heat-sink temperature, find the condition for bistability and the power at which runaway starts.
(d) Evaluate the results for silicone of conductivity 0.2 W/(m K).

## Premises and conventions

1. The sheet has one temperature $T$ and heat capacity $C$. It loses heat to a sink at $T_0$ through a constant thermal resistance $R$. The silicone stores no heat.
2. $P$ does not depend on $T$. All emitted light leaves the sheet and the silicone without being absorbed.
3. The Stokes ratio $s$ is the mean emitted photon energy divided by the pump photon energy. It is constant, with $0<s<1$.
4. An excited centre decays radiatively at rate $w_r$, by a temperature-independent loss at rate $w_0$, and by a thermally activated loss at rate $\nu e^{-E/kT}$. These rates do not depend on the pump power, and $\nu>w_r+w_0$.

Temperatures are absolute, $k$ is the Boltzmann constant, and a prime on $Q$ denotes $d/dT$.

## Solution (a): heat balance and stability

The quantum yield is the radiative share of the total decay rate:

$$Q(T)=\frac{w_r}{w_r+w_0+\nu e^{-E/kT}}=Q_0 f(T),\qquad f=\frac{1}{1+Be^{-E/kT}},$$

with $Q_0=w_r/(w_r+w_0)$ and $B=\nu/(w_r+w_0)>1$.

Each absorbed photon gives on average $Q$ emitted photons, each carrying the fraction $s$ of the pump photon energy. The emitted power is therefore $sQP$, and the heat released is $P(1-sQ)$. Energy conservation gives

$$C\frac{dT}{dt}=P\,[1-sQ(T)]-\frac{T-T_0}{R}.$$

Define $M=RP$, which has the unit of temperature. A steady state satisfies

$$T-T_0=M[1-sQ(T)].$$

Let $\delta$ be a small deviation from a steady state. Since $Q'<0$, linearising gives

$$\frac{d\delta}{dt}=\frac{Ms|Q'(T)|-1}{RC}\,\delta .$$

The deviation decays if $Ms|Q'|<1$ and grows if $Ms|Q'|>1$. Linear stability is lost at

$$\boxed{RPs\,|Q'(T)|=1}$$

## Solution (b): largest slope and least power

Differentiating $Q=Q_0f$ gives

$$|Q'|=Q_0\frac{E}{kT^2}\,f(1-f).$$

Let $T_{50}$ be the temperature at which $Q=Q_0/2$, so that $Be^{-E/kT_{50}}=1$. With $x=E/kT$ and $x_{50}=E/kT_{50}$, we have $f=1/(1+e^{x_{50}-x})$ and

$$f(1-f)=\frac{1}{4\cosh^2[(x-x_{50})/2]},\qquad |Q'|=\frac{Q_0k}{E}\,\frac{x^2}{4\cosh^2[(x-x_{50})/2]}.$$

At $T_{50}$ this equals $Q_0E/(4kT_{50}^2)$. To locate the maximum, take the logarithmic derivative:

$$\frac{d\ln|Q'|}{dx}=\frac{2}{x}-\tanh\frac{x-x_{50}}{2}.$$

For $x>0$ the first term falls steadily from infinity to zero, while the hyperbolic tangent rises steadily to 1. The derivative thus has one zero $x_m$, where it changes from positive to negative. This is the single maximum of $|Q'|$:

$$\tanh\frac{x_m-x_{50}}{2}=\frac{2}{x_m}.$$

Hence $x_m>x_{50}$, and the steepest point $T_m=E/(kx_m)$ lies below $T_{50}$. Using $1/\cosh^2 z=1-\tanh^2 z$,

$$|Q'|_{\max}=\frac{Q_0k}{4E}\,(x_m^2-4).$$

An unstable steady state therefore requires $M>M_c$, where

$$\boxed{M_c=\frac{1}{s|Q'|_{\max}}=\frac{4E}{sQ_0k\,(x_m^2-4)}}$$

**Form for large $x_{50}$.** Put $d=x_m-x_{50}$. As $x_{50}\to\infty$, the condition $\tanh(d/2)=2/(x_{50}+d)$ forces $d\to0$, and expanding it gives $d=4/x_{50}+O(x_{50}^{-3})$. Then

$$x_m^2-4=x_{50}^2+2x_{50}d+d^2-4=x_{50}^2+4+O(x_{50}^{-2}).$$

To leading order the requirement $M>M_c$ becomes

$$\boxed{RPsQ_0>\frac{4kT_{50}^2}{E}}$$

The slope at $T_{50}$ is smaller than the maximum slope, so this simple threshold lies above $M_c$. The ratio of the two is $1+4/x_{50}^2$ to next order.

## Solution (c): bistability at a fixed sink temperature

Solve the steady-state equation for the pump parameter:

$$M=m(T)=\frac{T-T_0}{1-sQ(T)}.$$

Differentiation gives

$$\frac{dm}{dT}=\frac{H(T)}{(1-sQ)^2},\qquad H(T)=1-sQ(T)-(T-T_0)\,s|Q'(T)|.$$

On the steady-state curve $T-T_0=M(1-sQ)$, so $H=(1-sQ)(1-Ms|Q'|)$. Rising parts of $m(T)$ are therefore stable and falling parts are unstable. Bistability requires $H$ to become negative.

Since $Q'=-|Q'|$, two terms cancel in the derivative of $H$:

$$\frac{dH}{dT}=s|Q'|-s|Q'|-(T-T_0)\,s\frac{d|Q'|}{dT}=-(T-T_0)\,s\frac{d|Q'|}{dT}.$$

Take $T_0<T_m$. For $T>T_0$, $H$ falls up to $T_m$ and rises beyond it. It is positive at $T=T_0$, where it equals $1-sQ(T_0)$. It is also positive as $T\to\infty$, because $|Q'|$ then falls as $1/T^2$. So $H$ has two zeros if $H(T_m)<0$, and it does not become negative if $H(T_m)\ge0$.

At the steepest point $f=\tfrac12[1+\tanh\tfrac{x_m-x_{50}}{2}]=\tfrac12+1/x_m$. The condition $H(T_m)<0$ then reads

$$\boxed{T_0<T_{0c}=T_m-M_c\left[1-sQ_0\left(\frac12+\frac1{x_m}\right)\right]}$$

The bracket is positive, so $T_{0c}<T_m$. If instead $T_0\ge T_m$, then $H$ rises from a positive value and there is no bistability.

For $T_0<T_{0c}$ call the zeros $T_a<T_m<T_b$. The curve $m(T)$ rises to $M_a=m(T_a)$, falls to $M_b=m(T_b)$, and then rises without bound. For $M_b<M<M_a$ there are three steady states: the outer two are stable and the middle one is unstable.

At both turning points $Ms|Q'|=1$ with $|Q'|<|Q'|_{\max}$, so $M_a$ and $M_b$ both exceed $M_c$. Thus $M>M_c$ is necessary for bistability, while the sink temperature fixes the power at which runaway starts.

If the power is raised slowly from zero, the sheet follows the cold branch up to

$$\boxed{P_a=\frac{M_a}{R}=\frac{1}{R\,s\,|Q'(T_a)|}}$$

The heat balance can be written as

$$RC\frac{dT}{dt}=[1-sQ(T)]\,[M-m(T)].$$

For $M>M_a$ the right side is positive at every temperature from $T_0$ up to the one remaining steady state. The sheet therefore heats continuously towards that hot state. On slow reduction of the power, the hot branch ends at $P_b=M_b/R$.

## Solution (d): numerical illustration

The sheet lies parallel to a flat sink, separated from it by a silicone layer of thickness $L$ and area $A$. Its other side and the edges are thermally insulated. In one-dimensional conduction, Fourier's law gives $R=L/(\kappa A)$.

The conductivity is $\kappa=$ 0.2 W/(m K). The assumed parameters of the model are:

| Quantity | Assumed value |
|---|---:|
| Silicone thickness $L$ | 0.2 mm |
| Area $A$ | 1 mm² |
| Stokes ratio $s$ | 0.8 |
| Low-temperature quantum yield $Q_0$ | 0.95 |
| Half-yield temperature $T_{50}$ | 450 K |
| Activation energy $E$ | 0.5 eV |
| Sink temperature $T_0$ | 300 K |

**Least power.** The thermal resistance is $R=$ 1000 K/W, and $x_{50}=$ 12.89. The maximum-slope equation gives $x_m=$ 13.20 and $T_m=$ 440 K. Hence $M_c=$ 179 K, and the least power for instability is

$$P_c=M_c/R$$

= 0.179 W. The simple threshold gives 0.184 W, which is higher by 2.4 percent.

**Runaway power.** The critical sink temperature is $T_{0c}=$ 339 K. The chosen sink is colder, so bistability occurs. Solving $H(T)=0$ gives:

| Turning point | Temperature (K) | Power (W) |
|---|---:|---:|
| End of cold branch, $a$ | 398 | 0.273 |
| End of hot branch, $b$ | 477 | 0.235 |

Runaway on slow heating starts at $P_a=$ **0.273 W**, which is 1.52 times $P_c$. At this power the hot steady state lies at 557 K.

**Check inside the bistable range.** For an absorbed power of 0.25 W the three steady states are:

| State | $T$ (K) | $RPs\lvert Q'\rvert$ | Stability |
|---|---:|---:|---|
| Cold | 372 | 0.467 | stable |
| Middle | 437 | 1.39 | unstable |
| Hot | 523 | 0.490 | stable |

The stability factor is below 1 in the outer states and above 1 in the middle state, as derived in part (a).